# Advance of a ferroelectric domain-wall step by kink-pair nucleation: verification in Python

```python
# Result under test: a long straight step advances at V = a*sqrt(2*J*v).
#   a = row spacing, J = kink pairs born per length and time, v = kink speed.
# A closed step of length L has V = a*sqrt(2*J*v)*I1(s)/I0(s),
#   s = L*sqrt(2*J/v), with I0 and I1 modified Bessel functions.
# Independent roads: event-by-event kink motion on a ring, and the longest
# chain of nucleation events in which each lies in the future cone of the last.
import math
import random
from bisect import bisect_left
import numpy as np
from scipy import constants as const
from scipy.special import ive

rng = np.random.default_rng(12345)
pyrng = random.Random(2468)


def step_speed(a, J, v):
    return a * math.sqrt(2 * J * v)


def bessel_ratio(s):
    return ive(1, s) / ive(0, s)


def simulate_ring(J, v, L, duration):
    """Rows passed per time, and the fraction of time with n kink pairs."""
    kinks = []                      # (position, direction), sorted
    elapsed = swept = 0.0
    occupancy = {}
    to_birth = pyrng.expovariate(J * L)
    while elapsed < duration:
        count = len(kinks)
        gap_min, hit = math.inf, -1
        for i in range(count):
            x, d = kinks[i]
            y, e = kinks[(i + 1) % count]
            if d > 0 > e:
                gap = (y - x) % L or L   # a newborn pair meets round the ring
                if gap < gap_min:
                    gap_min, hit = gap, i
        to_hit = gap_min / (2 * v)
        dt = min(to_birth, to_hit)
        elapsed += dt
        swept += count * v * dt
        occupancy[count // 2] = occupancy.get(count // 2, 0.0) + dt
        partner = (hit + 1) % count if count else -1
        collision = to_hit < to_birth
        kinks = [((x + d * v * dt) % L, d) for i, (x, d) in enumerate(kinks)
                 if not (collision and i in (hit, partner))]
        if collision:
            to_birth -= dt
        else:
            z = pyrng.random() * L
            kinks += [(z, -1), (z, 1)]
            to_birth = pyrng.expovariate(J * L)
        kinks.sort()
    return swept / (L * elapsed), {n: w / elapsed for n, w in occupancy.items()}


def longest_chain(x, t, v):
    """Longest sequence of events, each inside the future cone of the last."""
    order = np.argsort(v * t + x)
    tails = []
    for w in (v * t - x)[order].tolist():
        k = bisect_left(tails, w)
        if k == len(tails):
            tails.append(w)
        else:
            tails[k] = w
    return len(tails)


def flat_start_rate(J, v, duration):
    """Rows per time at one point of an unbounded step that starts flat."""
    number = rng.poisson(J * 2 * v * duration**2)
    x = rng.uniform(-v * duration, v * duration, number)
    t = rng.uniform(0, duration, number)
    seen = np.abs(x) < v * (duration - t)
    return longest_chain(x[seen], t[seen], v) / duration


def open_step_rate(J, v, L, duration):
    """Rows per time, and chain length per event, when kinks leave at the ends."""
    number = rng.poisson(J * L * duration)
    x = rng.uniform(0, L, number)
    t = rng.uniform(0, duration, number)
    chain = longest_chain(x, t, v)
    return chain / duration, chain / number


def evolve_lattice(h, p_up, p_down, births, width, steps):
    """Step profile h with kinks that hop forward and back; h changes in place."""
    size = len(h)
    for _ in range(steps):
        for parity in (0, 1):
            own, near = h[parity::2], h[1 - parity::2]
            far = np.roll(near, 1 if parity == 0 else -1)
            higher = (near > own) * 1 + (far > own)
            lower = (near < own) * 1 + (far < own)
            r = rng.random(size // 2)
            rise = r < p_up * higher
            fall = r > 1 - p_down * lower
            own += rise
            own -= fall
        for start in rng.integers(size, size=rng.poisson(births)):
            sites = (start + np.arange(width)) % size
            if (h[sites] == h[start]).all():
                h[sites] += 1


# ---- tests in arbitrary units -------------------------------------------
J0, v0 = 0.7, 1.3
print("TESTS (arbitrary units)")
for s, duration in ((2.0, 60000.0), (6.0, 20000.0)):
    L0 = s / math.sqrt(2 * J0 / v0)
    rate, occupancy = simulate_ring(J0, v0, L0, duration)
    formula = step_speed(1, J0, v0) * bessel_ratio(s)
    print(f"ring s={s:.0f}: rows/time simulated {rate:.4f}, formula {formula:.4f}")
    assert abs(rate / formula - 1) < 0.02      # sampling noise below 1 percent
    i0 = ive(0, s) * math.exp(s)
    worst = 0.0
    for n in range(12):
        p = (s / 2)**(2 * n) / (math.factorial(n)**2 * i0)
        worst = max(worst, abs(p - occupancy.get(n, 0.0)))
    print(f"ring s={s:.0f}: largest error in P(n) {worst:.4f}")
    assert worst < 0.015

# A flat start lags by a few rows, under about 1 percent at these durations.
slow = flat_start_rate(1.0, 2.5, 300.0)
fast = flat_start_rate(4.0, 2.5, 300.0)
print(f"long step, chains: rate/formula {fast / step_speed(1, 4.0, 2.5):.4f}")
print(f"long step, chains: speed ratio for 4 times J {fast / slow:.4f}")
assert abs(fast / step_speed(1, 4.0, 2.5) - 1) < 0.02
assert abs(fast / slow - 2) < 0.04

L_short = 0.1 / math.sqrt(2 * J0 / v0)
_, share = open_step_rate(J0, v0, L_short, 1e5 / (J0 * L_short))
print(f"short open step s=0.1: rows completed per pair {share:.4f}")
assert share > 0.99

# ---- worked example: rough perovskite-oxide film regime -------------------
a = 0.4             # nm
J = 0.01            # 1/(nm ns)
v = 10.0            # nm/ns
L = 300.0           # nm, film thickness = step length
T = 300.0           # K
P_uC, E_MV = 30.0, 1.0
P, E = P_uC * 1e-2, E_MV * 1e8          # C/m2, V/m
a_m = a * 1e-9
kT = const.k * T
V = step_speed(a, J, v)
density = math.sqrt(J / (2 * v))
spacing = 1 / (2 * density)
s = L * math.sqrt(2 * J / v)
print("EXAMPLE (round, rough inputs)")
print(f"row spacing a = {a} nm; film thickness L = {L:.0f} nm")
print(f"pair rate J = {J} per nm per ns; kink speed v = {v:.0f} nm/ns")
print(f"polarization {P_uC:.0f} uC/cm2; field {E_MV:.0f} MV/cm; T = {T:.0f} K")
print(f"density of each kink sort = {density:.5f} per nm")
print(f"mean spacing of all kinks = {spacing:.2f} nm")
print(f"step speed V = {V:.4f} nm/ns = {V * 100:.2f} cm/s")
print(f"time per row a/V = {a / V:.3f} ns")
print(f"length parameter s = {s:.2f}")
print(f"closed step of same length: V factor {bessel_ratio(s):.4f}")

print("NEGLECTED EFFECTS")
open_rate, _ = open_step_rate(J, v, L, 4e5 / (J * L))
print(f"open ends: V = {a * open_rate:.4f} nm/ns, factor {a * open_rate / V:.4f}")
assert 0.5 < a * open_rate / V < 1

# Forward and backward hops obey detailed balance in the field.
drive = 2 * P * E * a_m**3
back = math.exp(-drive / kT)
p_up = 0.2
p_down = p_up * back
# Alternate updating of even and odd sites moves a lone kink, per full step,
# by (p_up-p_down)/(1-(p_up+p_down)/2) sites; this sets the time step.
hop = (p_up - p_down) / (1 - (p_up + p_down) / 2)
dt = a * hop / v
size, trials, steps = 12000, 5, 400
moved = 0.0
for _ in range(trials):
    h = (np.arange(size) // 200) % 2
    before = h.sum()
    evolve_lattice(h, p_up, p_down, 0.0, 5, steps)
    moved += (h.sum() - before) / (size // 200) / trials
print(f"lone lattice kink: speed/set speed {moved / (hop * steps):.3f}")
assert abs(moved / (hop * steps) - 1) < 0.06   # random hops: about 1 percent

width = 5
births = J * a * size * dt
h = np.zeros(size, dtype=int)
evolve_lattice(h, p_up, p_down, births, width, 2000)
start = h.copy()
run = 8000
evolve_lattice(h, p_up, p_down, births, width, run)
parts = (h - start).reshape(6, -1).mean(axis=1) * a / (run * dt)
V_lattice = parts.mean()
error = parts.std(ddof=1) / math.sqrt(len(parts))
print(f"field energy per cell = {drive / const.e:.4f} eV; kT = {kT / const.e:.4f} eV")
print(f"backward/forward hop ratio = {back:.3f}")
print(f"starting width in lattice run = {width * a:.1f} nm")
print(f"width, back hops and coarse time step: V = {V_lattice:.4f} +- {error:.4f} nm/ns")
print(f"width, back hops and coarse time step: factor {V_lattice / V:.3f} +- {error / V:.3f}")
assert abs(V_lattice / V - 1) < 0.25

eps_r = 100.0
charge = 2 * P * a_m**2
d_m = spacing * 1e-9
coulomb = charge**2 / (4 * math.pi * const.epsilon_0 * eps_r * d_m)
print(f"kink charge = {charge / const.e:.3f} e; permittivity taken {eps_r:.0f}")
print(f"Coulomb energy at mean spacing / kT = {coulomb / kT:.4f}")
print(f"Coulomb force / field force there = {coulomb / d_m / (charge * E):.5f}")

kappa = 3.0
heating = 2 * P * E * a_m * V / (2 * math.pi * kappa)   # V in nm/ns = m/s
print(f"heating scale, heat spread evenly along step = {heating:.1e} K (conductivity {kappa:.0f} W/(m K))")

attempt = 1e12
barrier = kT * math.log(attempt / (J * a * 1e9))
T_tunnel = const.hbar * 2 * math.pi * attempt / (2 * math.pi * const.k)
T_hot = 350.0
J_hot = J * math.exp(barrier / const.k * (1 / T - 1 / T_hot))
print(f"attempt frequency taken = {attempt:.0e} Hz per site")
print(f"implied pair barrier = {barrier / const.e:.3f} eV")
print(f"tunnelling crossover scale = {T_tunnel:.1f} K")
print(f"V factor from {T:.0f} to {T_hot:.0f} K, v held = {step_speed(a, J_hot, v) / V:.2f}")
print("OK")
```

Printed output:

```
TESTS (arbitrary units)
ring s=2: rows/time simulated 0.9406, formula 0.9413
ring s=2: largest error in P(n) 0.0004
ring s=6: rows/time simulated 1.2284, formula 1.2308
ring s=6: largest error in P(n) 0.0021
long step, chains: rate/formula 0.9958
long step, chains: speed ratio for 4 times J 2.0335
short open step s=0.1: rows completed per pair 0.9985
EXAMPLE (round, rough inputs)
row spacing a = 0.4 nm; film thickness L = 300 nm
pair rate J = 0.01 per nm per ns; kink speed v = 10 nm/ns
polarization 30 uC/cm2; field 1 MV/cm; T = 300 K
density of each kink sort = 0.02236 per nm
mean spacing of all kinks = 22.36 nm
step speed V = 0.1789 nm/ns = 17.89 cm/s
time per row a/V = 2.236 ns
length parameter s = 13.42
closed step of same length: V factor 0.9620
NEGLECTED EFFECTS
open ends: V = 0.1691 nm/ns, factor 0.9456
lone lattice kink: speed/set speed 0.990
field energy per cell = 0.0240 eV; kT = 0.0259 eV
backward/forward hop ratio = 0.396
starting width in lattice run = 2.0 nm
width, back hops and coarse time step: V = 0.1683 +- 0.0037 nm/ns
width, back hops and coarse time step: factor 0.941 +- 0.021
kink charge = 0.599 e; permittivity taken 100
Coulomb energy at mean spacing / kT = 0.0089
Coulomb force / field force there = 0.00017
heating scale, heat spread evenly along step = 2.3e-04 K (conductivity 3 W/(m K))
attempt frequency taken = 1e+12 Hz per site
implied pair barrier = 0.321 eV
tunnelling crossover scale = 7.6 K
V factor from 300 to 350 K, v held = 2.43
OK
```
